# Choosing the Mixing Factor for a Self-Consistent Semiconductor Optical Amplifier: test program

```python
"""Steady state of a semiconductor optical amplifier with sliced spontaneous emission.

Result under test: the carrier density n(z) and the counter-propagating photon
rates F(z), B(z) can be made self-consistent, and then
  I/q + coupled input = recombination without guided emission + output + scattering
holds on any mesh if each cell uses its exact mean photon rate.

Symbols: density in 1e18 cm^-3; photon rates in 1/s; lengths in cm; energies in
eV; gain g and emission coefficient e in 1/cm; eta = quasi-Fermi level measured
into its band, in units of kT. The last spectral channel is the signal.
All device values are round model values for a bulk InGaAsP amplifier near
1550 nm. The differential gain is about twice the usual bulk value, the loss does
not depend on density and carrier leakage is left out, so the gain at a given
current is optimistic.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

Q, H, C_CM = sc.e, sc.h, sc.c * 100
MASS_C, MASS_V = 0.045, 0.45              # band masses / free electron mass
MASS_R = MASS_C * MASS_V / (MASS_C + MASS_V)
ABSORPTION = 2.5e4                        # g0 = ABSORPTION*sqrt(E-gap), cm^-1 eV^-1/2
INDEX, GROUP_INDEX = 3.5, 3.7
TRAP, AUGER = 1e8, 7e-29                  # 1/s, cm^6/s
GAMMA = 0.2
WIDTH, THICKNESS = 1.5e-4, 1.5e-5         # cm
AREA = WIDTH * THICKNESS
SIGNAL_NM = 1550.0
SIGNAL_EV = H * sc.c / (SIGNAL_NM * 1e-9) / Q


def make_material(temperature=300.0, gap=0.77):
    kt = sc.k * temperature / Q
    root = np.linspace(0, 8, 801)
    eta = np.linspace(-9, 25, 341)
    fermi = (4 / np.sqrt(np.pi) * root**2
             / (1 + np.exp(root**2 - eta[:, None]))).sum(axis=1) * (root[1] - root[0])
    level = CubicSpline(np.log(fermi), eta)

    def band_density(mass):
        return 2 * (2 * np.pi * mass * sc.m_e * kt * Q / H**2)**1.5 * 1e-24

    dos_c, dos_v = band_density(MASS_C), band_density(MASS_V)

    def levels(density):
        return level(np.log(density / dos_c)), level(np.log(density / dos_v))

    def spectra(density, energy):
        eta_c, eta_v = levels(density)
        x = (energy - gap) / kt
        occ_c = 1 / (1 + np.exp(x * MASS_R / MASS_C - eta_c))
        occ_h = 1 / (1 + np.exp(x * MASS_R / MASS_V - eta_v))
        g0 = ABSORPTION * np.sqrt(energy - gap)
        return g0 * (occ_c + occ_h - 1), g0 * occ_c * occ_h

    u = np.linspace(0, 6.5, 651)
    energy = gap + kt * u**2
    d_nu = 2 * u * kt * (u[1] - u[0]) * Q / H
    modes = 8 * np.pi * INDEX**2 * (energy * Q / H)**2 / C_CM**2
    grid = np.geomspace(0.03, 8, 250)
    rate = (spectra(grid[:, None], energy)[1] * modes * d_nu).sum(axis=1)
    log_rate = CubicSpline(np.log(grid), np.log(rate))

    def radiative(density):
        return np.exp(log_rate(np.log(density)))

    return SimpleNamespace(kt=kt, gap=gap, levels=levels, spectra=spectra,
                           radiative=radiative)


MATERIAL = make_material()


def make_device(cells=40, slices=40, current=25e-3, dbm=-20.0, reflect=1e-5,
                loss=20.0, length=0.05, emission_on=True, edge_mean=False,
                material=MATERIAL):
    band = 0.16
    width = band / slices
    energy = np.append(material.gap + width * (np.arange(slices) + 0.5), SIGNAL_EV)
    bandwidth = np.append(np.full(slices, width * Q / H), 0.0) * float(emission_on)
    power = 1e-3 * 10**(dbm / 10)
    incident = power / (SIGNAL_EV * Q)
    entering = np.zeros(slices + 1)
    entering[-1] = (1 - reflect) * incident
    return SimpleNamespace(cells=cells, h=length / cells, length=length, loss=loss,
                           reflect=reflect, energy=energy, bandwidth=bandwidth,
                           incident=incident, entering=entering, current=current,
                           injection=current / (Q * AREA * length),
                           edge_mean=edge_mean, material=material)


def sweep(transfer, added, start):
    flux = [start]
    for i in range(transfer.shape[-2]):
        flux.append(flux[-1] * transfer[..., i, :] + added[..., i, :])
    return np.stack(flux, axis=-2)


def propagate(density, dev):
    """Photon rates at all cell edges and their cell means for a given density."""
    gain, emission = dev.material.spectra(density[..., None], dev.energy)
    source = 2 * GAMMA * emission * dev.bandwidth
    x = (GAMMA * gain - dev.loss) * dev.h
    small = np.abs(x) < 1e-3
    safe = np.where(small, 1.0, x)
    phi1 = np.where(small, 1 + x / 2 + x**2 / 6 + x**3 / 24, np.expm1(safe) / safe)
    phi2 = np.where(small, 0.5 + x / 6 + x**2 / 24 + x**3 / 120,
                    (np.expm1(safe) - safe) / safe**2)
    transfer, added = np.exp(x), source * dev.h * phi1
    back_t, back_a = transfer[..., ::-1, :], added[..., ::-1, :]
    zero = np.zeros_like(x[..., 0, :])
    noise_f = sweep(transfer, added, zero)[..., -1, :]
    noise_b = sweep(back_t, back_a, zero)[..., -1, :]
    single = np.exp(x.sum(axis=-2))
    r = dev.reflect
    start_f = (dev.entering + r * (r * single * noise_f + noise_b)) / (1 - (r * single)**2)
    start_b = r * (single * start_f + noise_f)
    forward = sweep(transfer, added, start_f)
    backward = sweep(back_t, back_a, start_b)[..., ::-1, :]
    if dev.edge_mean:
        both = forward + backward
        mean = 0.5 * (both[..., 1:, :] + both[..., :-1, :])
    else:
        mean = ((forward[..., :-1, :] + backward[..., 1:, :]) * phi1
                + 2 * source * dev.h * phi2)
    return SimpleNamespace(forward=forward, backward=backward, mean=mean,
                           source=source, single=single)


def recombination(density, dev):
    return (TRAP * density * 1e18 + dev.material.radiative(density)
            + AUGER * (density * 1e18)**3)


def frozen_balance(density, mean, dev):
    """Relative carrier surplus when the photon rates are held fixed."""
    gain = dev.material.spectra(density[..., None], dev.energy)[0]
    stimulated = GAMMA * (gain * mean).sum(axis=-1) / AREA
    return 1 - (recombination(density, dev) + stimulated) / dev.injection


def full_balance(density, dev):
    return frozen_balance(density, propagate(density, dev).mean, dev)


def jacobian(density, dev, step=1e-5):
    trial = density + np.vstack([np.zeros(dev.cells), step * np.eye(dev.cells)])
    res = full_balance(trial, dev)
    return res[0], ((res[1:] - res[0]) / step).T


def solve(dev):
    density = np.full(dev.cells, 1.0)
    for _ in range(150):
        res, jac = jacobian(density, dev)
        delta = np.linalg.solve(jac, -res)
        largest = np.abs(delta).max()
        density = density + delta * min(1.0, 0.1 / largest)
        if largest < 1e-9:
            field = propagate(density, dev)
            assert (dev.reflect * field.single).max() < 1
            return density, field
    raise AssertionError("Newton iteration did not converge")


def gain_db(field, dev):
    return 10 * np.log10((1 - dev.reflect) * field.forward[-1, -1] / dev.incident)


def ase_mw(field, dev):
    quantum = dev.energy[:-1] * Q * 1e3 * (1 - dev.reflect)
    return (field.forward[-1, :-1] @ quantum, field.backward[0, :-1] @ quantum)


def budget(density, field, dev):
    out = (1 - dev.reflect) * (field.forward[-1].sum() + field.backward[0].sum())
    guided = 2 * field.source.sum() * dev.h
    total = recombination(density, dev).sum() * AREA * dev.h
    scattered = dev.loss * field.mean.sum() * dev.h
    supply = dev.current / Q + dev.entering.sum()
    defect = (supply - (total - guided) - out - scattered) / supply
    return SimpleNamespace(out=out, guided=guided, other=total - guided,
                           scattered=scattered, supply=supply, defect=defect)


# ---- carrier density from the quasi-Fermi levels, by direct integration ----
kt, gap = MATERIAL.kt, MATERIAL.gap
for mass, eta_level in zip((MASS_C, MASS_V), MATERIAL.levels(2.0)):
    prefactor = (2 * mass * sc.m_e * Q)**1.5 / (2 * np.pi**2 * sc.hbar**3)
    integral = quad(lambda e: np.sqrt(e) / (1 + np.exp(e / kt - eta_level)), 0, 1.2,
                    limit=200)[0]
    assert abs(prefactor * integral * 1e-24 / 2.0 - 1) < 1e-5

# ---- bulk mode density k^2/pi^2 per volume, by counting plane waves in a box ----
axis = np.arange(-50, 51)
radius2 = axis[:, None, None]**2 + axis[None, :, None]**2 + axis[None, None, :]**2
counted = 2 * np.count_nonzero((radius2 >= 40**2) & (radius2 < 48**2))
k_low, k_high = 2 * np.pi * 40, 2 * np.pi * 48
expected = quad(lambda k: k**2 / np.pi**2, k_low, k_high)[0]
assert abs(counted / expected - 1) < 0.01

# ---- a long absorbing guide must reach the luminescence equilibrium ----
long_dev = make_device(loss=0.0, length=0.5, reflect=0.0)
uniform = np.full(long_dev.cells, 1.0)
long_field = propagate(uniform, long_dev)
split = gap + kt * sum(MATERIAL.levels(1.0))
dark = (long_field.single < 1e-13) & (long_dev.bandwidth > 0)
equilibrium = 2 * long_dev.bandwidth[dark] / np.expm1((long_dev.energy[dark] - split) / kt)
assert dark.sum() > 5
assert np.allclose(long_field.forward[-1, dark], equilibrium, rtol=1e-8)

# ---- facet rule against the phase-averaged coherent cavity ----
cavity = make_device(reflect=0.3)


def signal_single_pass(level):
    g = MATERIAL.spectra(level, SIGNAL_EV)[0]
    return np.exp((GAMMA * g - cavity.loss) * cavity.length)


level_two = brentq(lambda v: signal_single_pass(v) - 2, 0.8, 3.0)
phase = 2 * np.pi * np.arange(400) / 400
coherent = np.mean(0.7**2 * 2 / np.abs(1 - 0.3 * 2 * np.exp(1j * phase))**2)
cavity_field = propagate(np.full(cavity.cells, level_two), cavity)
assert abs(0.7 * cavity_field.forward[-1, -1] / cavity.incident / coherent - 1) < 1e-8

# ---- main solution and its particle budget ----
base = make_device()
density, field = solve(base)
books = budget(density, field, base)
assert abs(books.defect) < 1e-8
ase_forward, ase_backward = ase_mw(field, base)
assert density[-1] < density[0] and ase_backward > ase_forward

coarse = make_device(cells=10)
coarse_density, coarse_field = solve(coarse)
coarse_books = budget(coarse_density, coarse_field, coarse)
wrong = make_device(cells=10, edge_mean=True)
wrong_density, wrong_field = solve(wrong)
wrong_books = budget(wrong_density, wrong_field, wrong)
assert abs(coarse_books.defect) < 1e-8 and abs(wrong_books.defect) > 1e-4

# ---- mesh order ----
fine = make_device(cells=80)
fine_density, fine_field = solve(fine)
half = make_device(cells=20)
half_field = solve(half)[1]
gain20, gain40, gain80 = (gain_db(half_field, half), gain_db(field, base),
                          gain_db(fine_field, fine))
mesh_ratio = (gain20 - gain40) / (gain40 - gain80)
assert 3 < mesh_ratio < 5

# ---- pointwise balance with photon rates from an adaptive integrator ----
middle = (np.arange(fine.cells) + 0.5) * fine.h
profile = CubicSpline(middle, fine_density)
points = np.linspace(0, fine.length, 41)


def integrate(start, position):
    def slope(s, flux):
        g, e = MATERIAL.spectra(profile(position(s)), fine.energy)
        return (GAMMA * g - fine.loss) * flux + 2 * GAMMA * e * fine.bandwidth
    run = solve_ivp(slope, (0, fine.length), start, t_eval=points, rtol=1e-8, atol=1e3)
    assert run.success
    return run.y.T


ode_forward = integrate(fine_field.forward[0], lambda s: s)
ode_backward = integrate(fine_field.backward[-1], lambda s: fine.length - s)[::-1]
ode_residual = np.abs(frozen_balance(profile(points), ode_forward + ode_backward, fine)).max()
ode_signal = abs(ode_forward[-1, -1] / fine_field.forward[-1, -1] - 1)
assert ode_residual < 5e-3 and ode_signal < 5e-3

# ---- relaxed exchange between photon rates and carrier density ----
full_jac = jacobian(density, base)[1]
shift = 1e-5
frozen_slope = (frozen_balance(density + shift, field.mean, base)
                - frozen_balance(density - shift, field.mean, base)) / (2 * shift)
eigen = np.linalg.eigvals(full_jac / frozen_slope[:, None])
assert eigen.real.min() > 0
theta_limit = (2 * eigen.real / np.abs(eigen)**2).min()


def exchange(start, theta, rounds, stop=np.inf):
    current_density = start.copy()
    for count in range(1, rounds + 1):
        mean = propagate(current_density, base).mean
        low, high = np.full(base.cells, 0.05), np.full(base.cells, 7.0)
        for _ in range(44):
            mid = 0.5 * (low + high)
            surplus = frozen_balance(mid, mean, base) > 0
            low, high = np.where(surplus, mid, low), np.where(surplus, high, mid)
        current_density = current_density + theta * (0.5 * (low + high) - current_density)
        distance = np.abs(current_density - density).max()
        if distance > stop or distance < 1e-9:
            break
    return distance, count


nudged = density + 1e-5 * np.random.default_rng(1).uniform(-1, 1, base.cells)
below, _ = exchange(nudged, 0.85 * theta_limit, 120)
above, _ = exchange(nudged, 1.15 * theta_limit, 120, stop=1e-3)
far, far_rounds = exchange(np.full(base.cells, 1.0), 0.5 * theta_limit, 150)
assert below < 1e-6 and above > 1e-3 and far < 1e-6

# ---- role of spontaneous emission and of the number of slices ----
weak = make_device(dbm=-40.0)
gain_weak = gain_db(solve(weak)[1], weak)
silent = make_device(dbm=-40.0, emission_on=False)
gain_silent = gain_db(solve(silent)[1], silent)
assert gain_silent > gain_weak
slice_gain = {}
for number in (5, 80):
    variant = make_device(dbm=-40.0, slices=number)
    slice_gain[number] = gain_db(solve(variant)[1], variant)
assert abs(slice_gain[80] - gain_weak) < 0.05

# ---- output ----
print(f"length {base.length*1e4:.0f} um, width {WIDTH*1e4:.2f} um, thickness {THICKNESS*1e4:.2f} um")
print(f"confinement {GAMMA:.2f}, loss {base.loss:.0f} 1/cm, facet R {base.reflect:.0e}")
print(f"gap {gap:.3f} eV, masses {MASS_C}, {MASS_V} m0, T 300 K, kT {kt*1e3:.2f} meV")
print(f"absorption prefactor {ABSORPTION:.2e} cm^-1 eV^-1/2, index {INDEX}")
print(f"trap rate {TRAP:.1e} 1/s, Auger {AUGER:.1e} cm^6/s")
print(f"signal {SIGNAL_NM:.0f} nm = {SIGNAL_EV:.4f} eV, input -20 dBm, current {base.current*1e3:.0f} mA")
print(f"cells {base.cells}, slices {base.energy.size-1}, slice width {0.16/40*1e3:.1f} meV"
      f" = {base.bandwidth[0]*1e-12:.3f} THz")
print(f"fringe spacing {C_CM/(2*GROUP_INDEX*base.length)*1e-9:.1f} GHz (group index {GROUP_INDEX})")
print(f"injection {base.injection:.3e} cm^-3 s^-1")
print(f"density input/middle/output {density[0]:.4f} {density[20]:.4f} {density[-1]:.4f} 1e18 cm^-3")
effective_b = MATERIAL.radiative(density[0]) / (density[0] * 1e18)**2
print(f"radiative rate / n^2 at input end {effective_b:.3e} cm^3/s")
print(f"signal gain {gain_db(field, base):.3f} dB, output {gain_db(field, base)-20:.3f} dBm")
print(f"emission forward {ase_forward:.4f} mW, backward {ase_backward:.4f} mW")
for name, edge in (("forward", field.forward[-1]), ("backward", field.backward[0])):
    peak = base.energy[np.argmax(edge[:-1])]
    print(f"strongest {name} slice at {H*sc.c/(peak*Q)*1e9:.1f} nm")
print(f"budget: I/q {base.current/Q:.5e} 1/s, coupled input {base.entering.sum():.5e} 1/s")
print(f"budget: recombination without guided emission {books.other:.5e} 1/s, scattered {books.scattered:.5e} 1/s")
print(f"budget: output {books.out:.5e} 1/s, relative defect {books.defect:.1e}")
print(f"guided spontaneous emission within the slices {books.guided:.4e} 1/s")
print(f"10 cells, exact mean: gain {gain_db(coarse_field, coarse):.3f} dB, defect {coarse_books.defect:.1e}")
print(f"10 cells, edge mean: gain {gain_db(wrong_field, wrong):.3f} dB, defect {wrong_books.defect:.2e}")
print(f"gain with 20/40/80 cells {gain20:.4f} {gain40:.4f} {gain80:.4f} dB, ratio {mesh_ratio:.2f}")
print(f"integrator check: balance {ode_residual:.1e}, signal {ode_signal:.1e} (relative)")
print(f"relaxation limit theta {theta_limit:.4f}; half of it: {far_rounds} rounds to {far:.1e} (1e18 cm^-3)")
print(f"-40 dBm: gain {gain_weak:.3f} dB; without guided spontaneous emission {gain_silent:.3f} dB")
print(f"-40 dBm: gain with 5 slices {slice_gain[5]:.3f} dB, 80 slices {slice_gain[80]:.3f} dB")
print("input dBm | gain dB | forward, backward emission mW | n(0), n(L) 1e18 cm^-3")
for dbm in (-40.0, -30.0, -20.0, -10.0, 0.0):
    dev = make_device(dbm=dbm)
    n_dev, f_dev = solve(dev)
    fw, bw = ase_mw(f_dev, dev)
    print(f"{dbm:5.0f} | {gain_db(f_dev, dev):.3f} | {fw:.4f}, {bw:.4f} | {n_dev[0]:.4f}, {n_dev[-1]:.4f}")

# ---- size of neglected effects, with rough coefficients ----
rg = base.reflect * field.single[-1]
print(f"neglected: facet ripple {20*np.log10((1+rg)/(1-rg)):.3f} dB peak to valley")
diffusion = 5.0
curvature = np.abs(profile(middle, 2)).max() * 1e18
print(f"neglected: diffusion (5 cm^2/s) {diffusion*curvature/base.injection:.1e} of injection")
photon_density = GAMMA * field.forward[-1].sum() / (AREA * C_CM / GROUP_INDEX)
print(f"neglected: gain compression (1e-17 cm^3) {1e-17*photon_density*100:.2f} % at output")
blur = sc.hbar / 1e-13 / Q
offset = np.linspace(1e-6, 0.3, 6001)
sharp = MATERIAL.spectra(density.mean(), SIGNAL_EV)[0]
line = 1 / np.cosh((gap + offset - SIGNAL_EV) / blur) / (np.pi * blur)
blurred = (MATERIAL.spectra(density.mean(), gap + offset)[0] * line).sum() * (offset[1] - offset[0])
print(f"neglected: 0.1 ps broadening with a sech line ({blur*1e3:.2f} meV): gain {sharp:.1f} -> {blurred:.1f} 1/cm")
narrowing = 1.6e-8 * ((density.max() * 1e18)**(1/3) - (density.min() * 1e18)**(1/3))
print(f"neglected: gap narrowing from electrons alone varies by {narrowing*1e3:.2f} meV along the guide")
warm = make_device(material=make_material(320.0, gap - 0.007))
print(f"neglected: at 320 K (gap 7 meV lower) gain {gain_db(solve(warm)[1], warm):.3f} dB")
print("success")
```

Printed output:

```
length 500 um, width 1.50 um, thickness 0.15 um
confinement 0.20, loss 20 1/cm, facet R 1e-05
gap 0.770 eV, masses 0.045, 0.45 m0, T 300 K, kT 25.85 meV
absorption prefactor 2.50e+04 cm^-1 eV^-1/2, index 3.5
trap rate 1.0e+08 1/s, Auger 7.0e-29 cm^6/s
signal 1550 nm = 0.7999 eV, input -20 dBm, current 25 mA
cells 40, slices 40, slice width 4.0 meV = 0.967 THz
fringe spacing 81.0 GHz (group index 3.7)
injection 1.387e+27 cm^-3 s^-1
density input/middle/output 1.7392 1.9058 1.4170 1e18 cm^-3
radiative rate / n^2 at input end 1.395e-10 cm^3/s
signal gain 23.936 dB, output 3.936 dBm
emission forward 0.7755 mW, backward 1.1393 mW
strongest forward slice at 1534.5 nm
strongest backward slice at 1534.5 nm
budget: I/q 1.56038e+17 1/s, coupled input 7.80280e+13 1/s
budget: recombination without guided emission 1.13972e+17 1/s, scattered 8.00844e+15 1/s
budget: output 3.41354e+16 1/s, relative defect -3.5e-16
guided spontaneous emission within the slices 1.1104e+15 1/s
10 cells, exact mean: gain 23.948 dB, defect 5.0e-16
10 cells, edge mean: gain 23.898 dB, defect 4.39e-03
gain with 20/40/80 cells 23.9382 23.9356 23.9350 dB, ratio 3.99
integrator check: balance 3.9e-05, signal 9.1e-05 (relative)
relaxation limit theta 1.1134; half of it: 29 rounds to 4.7e-10 (1e18 cm^-3)
-40 dBm: gain 26.261 dB; without guided spontaneous emission 31.259 dB
-40 dBm: gain with 5 slices 26.225 dB, 80 slices 26.261 dB
input dBm | gain dB | forward, backward emission mW | n(0), n(L) 1e18 cm^-3
  -40 | 26.261 | 1.7213, 1.7311 | 1.6434, 1.6376
  -30 | 26.003 | 1.5659, 1.6538 | 1.6539, 1.5995
  -20 | 23.936 | 0.7755, 1.1393 | 1.7392, 1.4170
  -10 | 17.484 | 0.1409, 0.3218 | 1.9148, 1.2700
    0 | 9.019 | 0.0337, 0.0605 | 1.7003, 1.2193
neglected: facet ripple 0.043 dB peak to valley
neglected: diffusion (5 cm^2/s) 6.4e-06 of injection
neglected: gain compression (1e-17 cm^3) 0.28 % at output
neglected: 0.1 ps broadening with a sech line (6.58 meV): gain 660.0 -> 625.2 1/cm
neglected: gap narrowing from electrons alone varies by 2.05 meV along the guide
neglected: at 320 K (gap 7 meV lower) gain 22.979 dB
success
```
